# Soft polar modes and oxygen tilts: force balances and pressure response: verification in Python

```python
"""
Result under test: a transverse polar mode is soft when short-range stiffness
nearly cancels the dipolar term. For a diatomic crystal with cubic sites,
  K_TO = k - 4 pi e2 Zs^2 / ((eps+2) V),   Zs = Z (eps+2)/3,
where k = short-range constant, Z = ionic charge, Zs = Born charge,
eps = electronic dielectric constant, V = cell volume, e2 = e^2/(4 pi eps0).
In a perovskite ABO3 with repulsive pair potentials, pressure hardens the polar
mode through B-O bond stretching and softens the oxygen tilt through the
transverse push of B-O bonds, unless A-O repulsion grows too steeply.
Model: rigid ions, exponential repulsion with lengths rho_A (A-O), rho_B (B-O).
push_B, push_A are the repulsive bond forces at the reference lattice constant.
Lengths are in angstrom, energies in eV, masses in atomic mass units.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

E2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e10
WAVENUMBER = np.sqrt(sc.e / 1e-20 / sc.atomic_mass) / (2 * np.pi * sc.c * 100)
GPA = sc.e * 1e30 / 1e9
A0 = 4.0
CHARGE = np.array([2.0, 4.0, -2.0, -2.0, -2.0])      # A, B, O_x, O_y, O_z
MASS = np.array([90.0, 50.0, 16.0, 16.0, 16.0])
SITE = np.array([[.5, .5, .5], [0, 0, 0], [.5, 0, 0], [0, .5, 0], [0, 0, .5]])
POLAR_TARGET, TILT_TARGET = 50.0, 60.0               # cm^-1, chosen inputs


def grid(n):
    return np.array(list(itertools.product(range(-n, n + 1), repeat=3)), float)


REAL_GRID, RECIP_GRID = grid(3), 2 * np.pi * grid(6)


def dipole_sum(q, d):
    """Sum over the unit cubic lattice of exp(iq.x) grad grad (1/x), x = R+d.
    At q = 0 the macroscopic field is left out (transverse condition)."""
    eta = 3.0
    x = REAL_GRID + d
    r = np.linalg.norm(x, axis=1)
    x, r = x[r > 1e-9], r[r > 1e-9]
    gauss = np.exp(-(eta * r) ** 2) / np.sqrt(np.pi)
    first = -erfc(eta * r) / r**2 - 2 * eta * gauss / r
    second = 2 * erfc(eta * r) / r**3 + 4 * eta * gauss / r**2 + 4 * eta**3 * gauss
    phase = np.cos(x @ q)
    unit = x / r[:, None]
    total = np.einsum('n,ni,nj->ij', phase * (second - first / r), unit, unit)
    total += np.eye(3) * np.sum(phase * first / r)
    k = RECIP_GRID - q
    k2 = np.sum(k * k, axis=1)
    keep = k2 > 1e-12
    weight = np.cos(RECIP_GRID[keep] @ d) * np.exp(-k2[keep] / (4 * eta**2)) / k2[keep]
    total -= 4 * np.pi * np.einsum('n,ni,nj->ij', weight, k[keep], k[keep])
    if np.linalg.norm(d) < 1e-9:
        total += np.eye(3) * 4 * eta**3 / (3 * np.sqrt(np.pi))
    return total


# ---------- diatomic crystal with polarizable ions (CsCl arrangement) ----------
ion_charge, spring = 2.0, 9.0
polarizability = np.array([2.0, 6.0])                # angstrom^3
volume = A0**3


def diatomic_constant(component):
    q = np.array([1e-3, 0.0, 0.0])
    half = np.array([.5, .5, .5])
    same = dipole_sum(q, np.zeros(3))[component, component]
    other = dipole_sum(q, half)[component, component]
    t = np.array([[same, other], [other, same]]) / volume
    moved = ion_charge * np.array([0.5, 0.5])        # opposite ions, opposite shifts
    induced = np.linalg.solve(np.diag(1 / polarizability) - t, t @ moved)
    return spring - E2 * moved @ t @ (moved + induced)


x_cm = 4 * np.pi * polarizability.sum() / (3 * volume)
eps = (1 + 2 * x_cm) / (1 - x_cm)
born = ion_charge * (eps + 2) / 3
dipolar = 4 * np.pi * E2 * born**2 / ((eps + 2) * volume)
screened = 4 * np.pi * E2 * born**2 / (3 * eps * volume)
rigid_dipolar = 4 * np.pi * E2 * ion_charge**2 / (3 * volume)
k_lo, k_to = diatomic_constant(0), diatomic_constant(1)
assert abs(k_to - (spring - dipolar)) < 1e-3
assert abs(k_lo - k_to - 3 * screened) < 1e-3
remainder = spring - 8 * np.pi * E2 * (eps - 1) * born**2 / (3 * eps * (eps + 2) * volume)
assert abs((k_lo + 2 * k_to) / 3 - remainder) < 1e-3


# ---------- perovskite force constants ----------
def coulomb_matrix(q):
    phi = np.zeros((5, 3, 5, 3))
    for i in range(5):
        for j in range(5):
            zz, d = CHARGE[i] * CHARGE[j], SITE[j] - SITE[i]
            phi[i, :, j, :] -= zz * dipole_sum(q, d)
            phi[i, :, i, :] += zz * dipole_sum(np.zeros(3), d)
    return phi.reshape(15, 15)


Q = {'G': np.zeros(3), 'X': np.pi * np.array([0., 0, 1]),
     'M': np.pi * np.array([1., 1, 0]), 'R': np.pi * np.ones(3)}
COULOMB = {name: coulomb_matrix(q) for name, q in Q.items()}
BONDS = []
for cation, length in ((0, np.sqrt(0.5)), (1, 0.5)):
    for oxygen in (2, 3, 4):
        for shift in grid(1):
            x = shift + SITE[oxygen] - SITE[cation]
            if abs(np.linalg.norm(x) - length) < 1e-9:
                BONDS.append((cation, oxygen, x))
assert len(BONDS) == 18


def pushes(a, model):
    rho_a, rho_b, push_b, push_a = model
    return (push_b * np.exp(-(a - A0) / (2 * rho_b)),
            push_a * np.exp(-(a - A0) / (np.sqrt(2) * rho_a)))


def short_range(name, a, model):
    rho_a, rho_b = model[:2]
    b, c = pushes(a, model)
    phi = np.zeros((5, 3, 5, 3))
    for i, j, x in BONDS:
        force, rho = (c, rho_a) if i == 0 else (b, rho_b)
        r = np.linalg.norm(x)
        along = np.outer(x, x) / r**2
        h = force / rho * along - force / (r * a) * (np.eye(3) - along)
        phi[i, :, i, :] += h
        phi[j, :, j, :] += h
        phi[i, :, j, :] -= h * np.cos(Q[name] @ x)
        phi[j, :, i, :] -= h * np.cos(Q[name] @ x)
    return phi.reshape(15, 15)


def force_constants(name, a, model):
    return COULOMB[name] * E2 / a**3 + short_range(name, a, model)


def polar_mode(a, model):
    """Lowest transverse optical omega^2 at zero wavevector and its pattern."""
    phi = force_constants('G', a, model)[2::3, 2::3]
    root = np.sqrt(MASS)
    translation = root / np.linalg.norm(root)
    values, vectors = np.linalg.eigh(phi / np.outer(root, root)
                                     + 1e3 * np.outer(translation, translation))
    pattern = vectors[:, 0] / root
    return values[0], pattern / pattern[np.argmax(abs(pattern))]


TILT = np.zeros(15)
TILT[2 * 3 + 1], TILT[3 * 3 + 0] = 1.0, -1.0         # O_x along y, O_y along -x
TILT_COULOMB = TILT @ COULOMB['R'] @ TILT / 2


def tilt_constant(a, model, name='R'):
    return TILT @ force_constants(name, a, model) @ TILT / 2


def tilt_parts(a, model):
    b, c = pushes(a, model)
    return np.array([TILT_COULOMB * E2 / a**3, -4 * b / a,
                     2 * c * (1 / model[0] - np.sqrt(2) / a)])


def frequency(omega2):
    return np.sign(omega2) * np.sqrt(abs(omega2)) * WAVENUMBER


def lattice_energy(a, cells, displacement, model):
    """Ewald plus bond energy of a cubic supercell with displaced ions."""
    corners = np.array(list(itertools.product(range(cells), repeat=3)), float)
    pos = (corners[:, None, :] + SITE).reshape(-1, 3) * a + displacement
    kind = np.tile(np.arange(5), cells**3)
    charge, box = CHARGE[kind], cells * a
    eta = 3.0 / box
    delta = pos[None, :, :] - pos[:, None, :]
    r = np.linalg.norm(delta[None] + grid(2)[:, None, None, :] * box, axis=-1)
    r[r < 1e-9] = np.inf
    energy = 0.5 * E2 * np.sum(np.outer(charge, charge) * erfc(eta * r) / r)
    g = RECIP_GRID / box
    g = g[np.sum(g * g, axis=1) > 1e-12]
    g2 = np.sum(g * g, axis=1)
    structure = np.exp(1j * g @ pos.T) @ charge
    energy += 2 * np.pi * E2 / box**3 * np.sum(
        np.exp(-g2 / (4 * eta**2)) / g2 * abs(structure) ** 2)
    energy -= E2 * eta / np.sqrt(np.pi) * np.sum(charge**2)
    rho_a, rho_b, push_b, push_a = model
    for cation, rho, push, r0, cut in ((0, rho_a, push_a, A0 / np.sqrt(2), 0.9 * a),
                                       (1, rho_b, push_b, A0 / 2, 0.7 * a)):
        pair = r[:, kind == cation, :][:, :, kind >= 2]
        energy += np.sum(push * rho * np.exp(-(pair[pair < cut] - r0) / rho))
    return energy


MADELUNG = -lattice_energy(A0, 1, np.zeros((5, 3)), (1., 1., 0., 0.)) * A0 / E2


def pressure(a, model):
    b, c = pushes(a, model)
    return (3 * b + 6 * np.sqrt(2) * c - MADELUNG * E2 / a**2) / (3 * a**2) * GPA


def tune(rho_a):
    """Fix bond forces and rho_B by zero pressure and the two target frequencies."""
    tilt_target = MASS[2] * (TILT_TARGET / WAVENUMBER) ** 2
    matrix = [[3, 6 * np.sqrt(2)], [-4 / A0, 2 * (1 / rho_a - np.sqrt(2) / A0)]]
    right = [MADELUNG * E2 / A0**2, tilt_target - TILT_COULOMB * E2 / A0**3]
    push_b, push_a = np.linalg.solve(matrix, right)
    assert push_b > 0 and push_a > 0
    rho_b = brentq(lambda s: polar_mode(A0, (rho_a, s, push_b, push_a))[0]
                   - (POLAR_TARGET / WAVENUMBER) ** 2, 0.25, 0.55, xtol=1e-13)
    return rho_a, rho_b, push_b, push_a


def hardening_rate(function, h=1e-4):
    """Minus the derivative with respect to ln a; positive means hardening."""
    return (function(A0 * np.exp(-h)) - function(A0 * np.exp(h))) / (2 * h)


model = tune(0.45)
omega2, pattern = polar_mode(A0, model)

# Independent total-energy checks of pressure and both force constants.
h = 1e-3
a_test = 3.95
slope = (lattice_energy(a_test + h, 1, np.zeros((5, 3)), model)
         - lattice_energy(a_test - h, 1, np.zeros((5, 3)), model)) / (2 * h)
assert abs(-slope / (3 * a_test**2) * GPA - pressure(a_test, model)) < 1e-2


def energy_curvature(cells, direction, step=2e-3):
    e = [lattice_energy(A0, cells, s * step * direction, model) for s in (-1, 0, 1)]
    return (e[0] - 2 * e[1] + e[2]) / step**2


polar_direction = np.zeros((5, 3))
polar_direction[:, 2] = pattern
phi_sr = short_range('G', A0, model)[2::3, 2::3]
phi_c = COULOMB['G'][2::3, 2::3] * E2 / A0**3
kappa_sr, kappa_c = pattern @ phi_sr @ pattern, pattern @ phi_c @ pattern
polar_curvature = energy_curvature(1, polar_direction)
assert abs(polar_curvature - kappa_sr - kappa_c) < 1e-3
signs = np.array([(-1.0) ** sum(n) for n in itertools.product(range(2), repeat=3)])
tilt_direction = (signs[:, None, None] * TILT.reshape(5, 3)).reshape(-1, 3)
tilt_curvature = energy_curvature(2, tilt_direction) / 16
k_tilt = tilt_constant(A0, model)
assert abs(tilt_curvature - k_tilt) < 1e-3
assert np.allclose(force_constants('R', A0, model) @ TILT, k_tilt * TILT, atol=1e-8)
for a in (3.9, 4.0):
    assert abs(tilt_parts(a, model).sum() - tilt_constant(a, model)) < 1e-8

# Cancellation and pressure response of the polar mode.
assert kappa_c < 0 < kappa_sr
assert kappa_sr + kappa_c < 0.1 * kappa_sr
modal_mass = np.sum(MASS * pattern**2)
rate_sr = hardening_rate(
    lambda a: pattern @ short_range('G', a, model)[2::3, 2::3] @ pattern)
rate_polar = modal_mass * hardening_rate(lambda a: polar_mode(a, model)[0])
assert abs(rate_polar - rate_sr - 3 * kappa_c) < 1e-2
assert rate_polar > 0
stretch = 2 * model[2] / model[1] * (pattern[1] - pattern[4]) ** 2
stretch_rate = stretch * A0 / (2 * model[1])

# Pressure response of the tilts and the role of each interaction.
rate_parts = hardening_rate(lambda a: tilt_parts(a, model))
rate_tilt = hardening_rate(lambda a: tilt_constant(a, model))
rate_m = hardening_rate(lambda a: tilt_constant(a, model, 'M'))
assert abs(rate_parts[1] + 4 * model[2] / A0 * (1 + A0 / (2 * model[1]))) < 1e-3
assert rate_tilt < 0 and rate_m < 0
assert rate_parts[0] > 0 and rate_parts[2] > 0 and rate_parts[1] < 0

# Same target frequencies, but steeper A-O repulsion: the tilt rate changes sign.
# This cubic reference structure is itself unstable at zero pressure: its lowest
# modes at R are imaginary, about 70i cm^-1.
steep = tune(0.30)
steep_tilt_rate = hardening_rate(lambda a: tilt_constant(a, steep))
steep_parts = hardening_rate(lambda a: tilt_parts(a, steep))
assert steep_tilt_rate > 0

print(f"Diatomic: a = {A0:.1f} A, Z = {ion_charge:.1f}, k = {spring:.2f} eV/A^2")
print(f"Ion polarizabilities = {polarizability[0]:.1f}, {polarizability[1]:.1f} A^3")
print(f"Electronic dielectric constant = {eps:.4f}; Born charge = {born:.4f}")
print(f"Rigid-ion dipolar term = {rigid_dipolar:.4f} eV/A^2")
print(f"Dipolar term with (eps+2) = {dipolar:.4f} eV/A^2")
print(f"Screened term with 3 eps = {screened:.4f} eV/A^2")
print(f"Short-range constant k' of screened form = {remainder:.4f} eV/A^2")
print(f"Lattice-sum K_TO = {k_to:.4f}, K_LO = {k_lo:.4f} eV/A^2")
print(f"Perovskite charges A,B,O = {CHARGE[0]:.0f}, {CHARGE[1]:.0f}, {CHARGE[2]:.0f}")
print(f"Masses A,B,O = {MASS[0]:.0f}, {MASS[1]:.0f}, {MASS[2]:.0f} u")
print(f"Madelung constant (energy = -M e2/a) = {MADELUNG:.4f}")
print(f"Tilt Coulomb constant C_t = {TILT_COULOMB:.4f}")
print(f"rho_A = {model[0]:.3f} A, rho_B = {model[1]:.4f} A")
print(f"Bond forces: B-O = {model[2]:.4f}, A-O = {model[3]:.4f} eV/A")
print("Polar pattern A,B,O_x,O_y,O_z =", " ".join(f"{v:.3f}" for v in pattern))
print(f"Polar short-range part = {kappa_sr:.4f} eV/A^2")
print(f"Polar Coulomb part = {kappa_c:.4f} eV/A^2")
print(f"Polar sum = {kappa_sr + kappa_c:.4f} eV/A^2")
print(f"Polar curvature from total energy = {polar_curvature:.4f} eV/A^2")
print(f"B-O stretching share of short-range part = {stretch:.4f} eV/A^2")
print("Rates below are -dK/d(ln a) in eV/A^2; positive = hardening")
print(f"Polar rate: short-range = {rate_sr:.3f}, Coulomb = {3 * kappa_c:.3f}")
print(f"Polar rate: total = {rate_polar:.3f}; B-O stretching = {stretch_rate:.3f}")
print(f"Effective short-range exponent n = {rate_sr / kappa_sr:.3f}")
for label, value, rate in zip(("Coulomb", "B-O", "A-O"), tilt_parts(A0, model), rate_parts):
    print(f"R tilt {label}: constant = {value:.4f} eV/A^2, rate = {rate:.3f}")
print(f"R tilt total: constant = {k_tilt:.4f} eV/A^2, rate = {rate_tilt:.3f}")
print(f"R tilt constant from total energy = {tilt_curvature:.4f} eV/A^2")
print(f"M tilt rate = {rate_m:.3f}")
for p in (0.0, 2.0, 4.0):
    a = brentq(lambda s: pressure(s, model) - p, 3.7, 4.05)
    polar = frequency(polar_mode(a, model)[0])
    tilt_r = frequency(tilt_constant(a, model) / MASS[2])
    tilt_m = frequency(tilt_constant(a, model, 'M') / MASS[2])
    print(f"P = {p:.0f} GPa: a = {a:.4f} A; polar, R tilt, M tilt = "
          f"{polar:.1f}, {tilt_r:.1f}, {tilt_m:.1f} cm^-1")
a_critical = brentq(lambda s: tilt_constant(s, model), 3.7, A0)
print(f"R tilt reaches zero at P = {pressure(a_critical, model):.2f} GPa")
bulk = hardening_rate(lambda a: pressure(a, model)) / 3
print(f"Bulk modulus at zero pressure = {bulk:.1f} GPa")
root15 = np.sqrt(np.repeat(MASS, 3))
for name in ('X', 'M', 'R'):
    low = np.linalg.eigvalsh(force_constants(name, A0, model) / np.outer(root15, root15))[0]
    print(f"Lowest mode at {name}, P = 0 (negative = unstable): {frequency(low):.1f} cm^-1")
print(f"Steep A-O model: rho_A = {steep[0]:.3f} A, rho_B = {steep[1]:.4f} A")
print("Steep model tilt rates Coulomb, B-O, A-O =", " ".join(f"{v:.3f}" for v in steep_parts))
print(f"Steep model total tilt rate = {steep_tilt_rate:.3f}")
print("all assertions hold")
```

It prints:

```
Diatomic: a = 4.0 A, Z = 2.0, k = 9.00 eV/A^2
Ion polarizabilities = 2.0, 6.0 A^3
Electronic dielectric constant = 4.2972; Born charge = 4.1981
Rigid-ion dipolar term = 3.7698 eV/A^2
Dipolar term with (eps+2) = 7.9131 eV/A^2
Screened term with 3 eps = 3.8653 eV/A^2
Short-range constant k' of screened form = 4.9522 eV/A^2
Lattice-sum K_TO = 1.0869, K_LO = 12.6829 eV/A^2
Perovskite charges A,B,O = 2, 4, -2
Masses A,B,O = 90, 50, 16 u
Madelung constant (energy = -M e2/a) = 49.5099
Tilt Coulomb constant C_t = 27.8149
rho_A = 0.450 A, rho_B = 0.4132 A
Bond forces: B-O = 11.0590, A-O = 1.3412 eV/A
Polar pattern A,B,O_x,O_y,O_z = -0.399 -0.015 0.645 0.645 1.000
Polar short-range part = 52.7340 eV/A^2
Polar Coulomb part = -52.3331 eV/A^2
Polar sum = 0.4009 eV/A^2
Polar curvature from total energy = 0.4009 eV/A^2
B-O stretching share of short-range part = 55.1657 eV/A^2
Rates below are -dK/d(ln a) in eV/A^2; positive = hardening
Polar rate: short-range = 250.219, Coulomb = -156.999
Polar rate: total = 93.220; B-O stretching = 266.985
Effective short-range exponent n = 4.745
R tilt Coulomb: constant = 6.2582 eV/A^2, rate = 18.775
R tilt B-O: constant = -11.0590 eV/A^2, rate = -64.581
R tilt A-O: constant = 5.0126 eV/A^2, rate = 30.558
R tilt total: constant = 0.2118 eV/A^2, rate = -15.249
R tilt constant from total energy = 0.2118 eV/A^2
M tilt rate = -15.039
P = 0 GPa: a = 4.0000 A; polar, R tilt, M tilt = 50.0, 60.0, 69.2 cm^-1
P = 2 GPa: a = 3.9836 A; polar, R tilt, M tilt = 68.9, 50.2, 61.0 cm^-1
P = 4 GPa: a = 3.9679 A; polar, R tilt, M tilt = 81.8, 38.0, 51.6 cm^-1
R tilt reaches zero at P = 6.73 GPa
Bulk modulus at zero pressure = 159.1 GPa
Lowest mode at X, P = 0 (negative = unstable): 98.2 cm^-1
Lowest mode at M, P = 0 (negative = unstable): 48.1 cm^-1
Lowest mode at R, P = 0 (negative = unstable): 33.6 cm^-1
Steep A-O model: rho_A = 0.300 A, rho_B = 0.4562 A
Steep model tilt rates Coulomb, B-O, A-O = 18.775 -64.705 55.595
Steep model total tilt rate = 9.665
all assertions hold
```
